\section*{Diffusion-to-mobility ratio of electrons in an exponential tail of states}

\section*{The question}

Electrons in a disordered semiconductor occupy localized states below a mobility edge. Energies $E$ and the Fermi level $E_F$ are measured from the local edge, positive upwards. The density of localized states per unit volume and energy is
\begin{equation}
g(E)=\frac{N_t}{kT_0}\,e^{E/kT_0},
\label{g}
\end{equation}
with spin included in $N_t$ and at most one electron per state. The electron charge is $-e$, with $e>0$, and $F=-d\phi/dx$ is the electric field. The particle flux along $x$ at uniform temperature $T$ is
\begin{equation}
\Gamma=-\mu nF-D\frac{dn}{dx},
\label{flux}
\end{equation}
where $n$ is the total electron density, trapped electrons included. This defines the mobility $\mu$ and the diffusion coefficient $D$ used below. Electrons interact through the mean potential $\phi$ alone, and $\phi$ varies slowly enough for $n$ to be a function of the local $E_F$.

\section*{Part (a): the general ratio}

\textbf{Question.} Express $D/\mu$ through $n(E_F)$, without assuming a transport mechanism.

\textbf{Answer.} Consider equilibrium in a weak static field. The energy of the edge is a constant minus $e\phi(x)$. The electrochemical potential, which is the edge energy plus $E_F$, is uniform. Hence
\begin{equation}
\frac{dE_F}{dx}=e\frac{d\phi}{dx}=-eF .
\end{equation}
The flux vanishes in equilibrium. Since $n$ depends on $x$ through $E_F$,
\begin{equation}
0=-\mu nF-D\frac{dn}{dE_F}\frac{dE_F}{dx}
=-\mu nF+eFD\frac{dn}{dE_F}.
\end{equation}
Dividing by $F$ gives
\begin{equation}
\boxed{\frac{D}{\mu}=\frac{n}{e\,dn/dE_F}}
\label{einstein}
\end{equation}
The argument uses equilibrium and linear response. It does not ask whether electrons move by hopping between localized states or by release into the band. The mechanism sets $\mu$ and $D$ separately, but not their ratio. The familiar value $kT/e$ follows when $n\propto e^{E_F/kT}$, that is, when all relevant states are nearly empty.

\section*{Part (b): the infinite tail}

\textbf{Question.} Let equation (\ref{g}) hold at all energies. Find $n(E_F)$ and show that $D/\mu=kT_0/e$ for $0<T<T_0$. What does ``degenerate'' mean here?

\textbf{Answer.} With Fermi--Dirac occupation,
\begin{equation}
n=\int_{-\infty}^{\infty}\frac{N_t}{kT_0}
\frac{e^{E/kT_0}}{1+e^{(E-E_F)/kT}}\,dE .
\end{equation}
Put $E=E_F+kTx$, so that $dE=kT\,dx$, and write $s=T/T_0$. Then $E/kT_0=E_F/kT_0+sx$, and
\begin{equation}
n=N_t\,s\,e^{E_F/kT_0}\,I(s),\qquad
I(s)=\int_{-\infty}^{\infty}\frac{e^{sx}}{1+e^x}\,dx .
\label{scaled}
\end{equation}
For $x\to-\infty$ the integrand behaves as $e^{sx}$, which requires $s>0$. For $x\to+\infty$ it behaves as $e^{(s-1)x}$, which requires $s<1$. This is where the condition $T<T_0$ enters.

To evaluate $I$, integrate $e^{sx}/(1+e^x)$ anticlockwise around the rectangle with corners $\pm R$ and $\pm R+2\pi i$. On the right side the modulus is at most $e^{sR}/(e^R-1)$, and on the left at most $e^{-sR}/(1-e^{-R})$. Both vanish as $R\to\infty$. On the top side the denominator is unchanged, the numerator gains $e^{2\pi is}$, and the direction is reversed. The one enclosed pole is at $x=i\pi$. There the derivative of $1+e^x$ is $-1$, so the residue is $-e^{i\pi s}$. Therefore
\begin{equation}
\left(1-e^{2\pi is}\right)I=-2\pi i\,e^{i\pi s}.
\end{equation}
Division by $e^{i\pi s}$ turns the bracket into $e^{-i\pi s}-e^{i\pi s}=-2i\sin\pi s$, and thus
\begin{equation}
I=\frac{\pi}{\sin\pi s},\qquad
n=N_t\,\frac{\pi s}{\sin\pi s}\,e^{E_F/kT_0}.
\label{density}
\end{equation}
The factor in front of the exponential does not depend on $E_F$. Hence $dn/dE_F=n/kT_0$, and equation (\ref{einstein}) gives
\begin{equation}
\boxed{\frac{D}{\mu}=\frac{kT_0}{e}\qquad(0<T<T_0)}
\label{main}
\end{equation}

For $T\to0$ the occupation becomes a step and $n=\int_{-\infty}^{E_F}g\,dE=N_te^{E_F/kT_0}$, in agreement with equation (\ref{density}) because $\pi s/\sin\pi s\to1$. States below $E_F$ are full, and adding electrons means raising $E_F$ through a density of states that grows on the scale $kT_0$. That scale replaces $kT$. A finite temperature below $T_0$ smears the step, but the smearing looks the same at every $E_F$ and multiplies $n$ by a constant.

``Degenerate'' therefore means that states well below $E_F$ are full. It does not mean a high density: in the infinite tail the result holds at every $n$.

Direct quadrature at $T/T_0=0.05$, $0.2$, $0.5$ and $0.8$, each with $E_F=-3kT_0$ and $2kT_0$, gave ratios differing from $kT_0/e$ by at most $1.1\times10^{-7}$ of that value.

\section*{Part (c): multiple trapping}

\textbf{Question.} Suppose that only electrons in the band move, with mobility $\mu_0$, diffusion coefficient $D_0$ and density $n_f=N_ce^{E_F/kT}\ll n$. They exchange with the tail fast enough to share its Fermi level. Reconcile equation (\ref{main}) with the ordinary relation for free electrons. At what velocity does a small density ripple drift in a fixed uniform field?

\textbf{Answer.} The flux is carried by free electrons:
\begin{equation}
\Gamma=-\mu_0n_fF-D_0\frac{dn_f}{dx}.
\label{freeflux}
\end{equation}
The argument of part (a), applied to this flux, gives
\begin{equation}
\frac{D_0}{\mu_0}=\frac{n_f}{e\,dn_f/dE_F}=\frac{kT}{e}.
\end{equation}
The free electrons thus obey the ordinary relation. Comparing equation (\ref{freeflux}) with equation (\ref{flux}), and using $dn_f/dx=(dn_f/dn)(dn/dx)$, we find
\begin{equation}
\mu=\mu_0\frac{n_f}{n},\qquad D=D_0\frac{dn_f}{dn}.
\label{effective}
\end{equation}
The mobility contains the fraction of electrons that are free. The diffusion coefficient contains the fraction of \emph{added} electrons that are free. These differ, because added electrons find the deep states already full. From equation (\ref{density}), $e^{E_F/kT}\propto n^{T_0/T}$, so that
\begin{equation}
n_f\propto n^{T_0/T},\qquad
\frac{dn_f}{dn}=\frac{T_0}{T}\frac{n_f}{n}.
\label{power}
\end{equation}
Consequently
\begin{equation}
\frac{D}{\mu}=\frac{D_0}{\mu_0}\,\frac{n}{n_f}\frac{dn_f}{dn}
=\frac{kT}{e}\,\frac{T_0}{T}=\frac{kT_0}{e}.
\end{equation}

For the ripple, write $n=\bar n+\delta n$ and insert equation (\ref{freeflux}) into $\partial n/\partial t=-\partial\Gamma/\partial x$. To first order in $\delta n$, with $dn_f/dn$ taken at $\bar n$,
\begin{equation}
\frac{\partial\,\delta n}{\partial t}
=\mu_0F\frac{dn_f}{dn}\frac{\partial\,\delta n}{\partial x}
+D\frac{\partial^2\delta n}{\partial x^2}.
\end{equation}
A profile $\delta n(x-vt)$ has $\partial_t\delta n=-v\,\partial_x\delta n$, so the drift velocity is
\begin{equation}
v=-\mu_0F\frac{dn_f}{dn}=-\frac{T_0}{T}\,\mu F .
\end{equation}
The ripple moves faster than the mean electron velocity $-\mu F$. If a mobility is defined from the ripple, $\mu_r=|v/F|=(T_0/T)\mu$, then $D/\mu_r=kT/e$. The two ratios refer to different mobilities and do not conflict. The field produced by the ripple's own charge has been left out, since $F$ is held fixed.

\section*{Part (d): a tail that ends at the edge}

\textbf{Question.} Now let the tail stop at $E=0$ and count the band electrons $N_ce^{E_F/kT}$ in $n$. For $E_F$ several $kT$ below the edge, find the leading correction to equation (\ref{main}). What happens at low density when $T>T_0$?

\textbf{Answer.} For $T<T_0$, start from the infinite tail and remove the electrons it would hold above $E=0$. There the occupation is close to $e^{-(E-E_F)/kT}$, and the removed density is
\begin{align}
\Delta n&=\frac{N_t}{kT_0}e^{E_F/kT}
\int_0^\infty e^{-E(1/kT-1/kT_0)}\,dE\nonumber\\
&=\frac{N_t}{kT_0}e^{E_F/kT}\,\frac{kTT_0}{T_0-T}
=N_t\frac{T}{T_0-T}\,e^{E_F/kT}.
\end{align}
Let $n_\infty$ be the density (\ref{density}) at the same $E_F$, and define the net relative change
\begin{equation}
\delta=\frac{1}{n_\infty}\left(N_c-N_t\frac{T}{T_0-T}\right)e^{E_F/kT}.
\label{delta}
\end{equation}
Then $n=n_\infty(1+\delta)$. The first term varies as $e^{E_F/kT_0}$ and the second as $e^{E_F/kT}$, so
\begin{equation}
\frac{dn}{dE_F}=\frac{n_\infty}{kT_0}+\frac{n_\infty\delta}{kT}
=\frac{n_\infty}{kT_0}\left(1+\delta\frac{T_0}{T}\right),
\end{equation}
and therefore
\begin{equation}
\frac{D}{\mu}\simeq\frac{kT_0}{e}\,\frac{1+\delta}{1+\delta T_0/T}.
\label{corrected}
\end{equation}
Since $n_\infty\propto e^{E_F/kT_0}$, the magnitude of $\delta$ falls as $\exp[-|E_F|(T_0-T)/(kTT_0)]$. Unless $T\ll T_0$, and provided that $N_c$ is at most comparable with $N_t$, it is therefore sufficient that the Fermi level lies below the edge by several times $kTT_0/(T_0-T)$. A larger $N_c$ requires a larger distance. This distance diverges as $T\to T_0$, but so large a distance is not necessary there. At $T=T_0$ the cut tail alone has $n\simeq N_t(|E_F|/kT_0)e^{E_F/kT_0}$, which gives $D/\mu\simeq(kT_0/e)/(1-kT_0/|E_F|)$, so a distance of many $kT_0$ suffices. For $T$ above about $T_0/2$, these conditions mean \emph{low} total filling of a real tail. For the cut tail alone, $D/\mu$ is 5\% above $kT_0/e$ at a filling of 0.11 for $T=0.5T_0$, but only at 0.33 for $T=0.3T_0$. For $T\ll T_0$ a distance of several $kT$ is enough for the tail alone. The band term in $\delta$ is multiplied by $T_0/T$ in equation (\ref{corrected}), so if $N_c$ is comparable with $N_t$ a further distance of about $kT\ln(T_0/T)$ is needed. When the whole distance is small compared with $kT_0$, the tail may be largely full.

For $T>T_0$, let $E_F\to-\infty$ and divide the tail density by $e^{E_F/kT}$. The integrand is bounded by $g(E)e^{-E/kT}$ and tends to it at each fixed $E$. This bound is integrable at $-\infty$, because $1/kT_0>1/kT$. The limit may then be taken inside the integral:
\begin{equation}
n\simeq\frac{N_t}{kT_0}e^{E_F/kT}\int_{-\infty}^0
e^{E(1/kT_0-1/kT)}\,dE
=N_t\frac{T}{T-T_0}\,e^{E_F/kT}.
\end{equation}
The derivative $dn/dE_F=\int g f(1-f)\,dE/kT$, with $f$ the occupation, has the same bound divided by $kT$ and tends to $n/kT$. Band electrons follow the same exponential. Hence $D/\mu\to kT/e$: the tail is now too steep for its deep states to hold most of the electrons. Quadrature for $T=1.5T_0$ and $E_F=-30kT$ gave $1.0000\,kT/e$.

\section*{Part (e): a solvable case and the nearly full tail}

\textbf{Question.} For $T_0=2T$, find $D/\mu$ of the cut tail alone at any $E_F$. Evaluate it at $E_F=0$ and for $E_F\gg kT$.

\textbf{Answer.} Put $u=e^{E/2kT}$ and $z=e^{E_F/2kT}$. Since $kT_0=2kT$, we have $g\,dE=N_t\,du$, and the occupation is $1/(1+u^2/z^2)$. Therefore
\begin{equation}
n=N_t\int_0^1\frac{du}{1+u^2/z^2}=N_t\,z\arctan\frac1z .
\end{equation}
From $dz/dE_F=z/kT_0$ and $d\arctan(1/z)/dz=-1/(1+z^2)$,
\begin{equation}
\frac{dn}{dE_F}=\frac{N_tz}{kT_0}
\left[\arctan\frac1z-\frac{z}{1+z^2}\right],
\end{equation}
\begin{equation}
\frac{D}{\mu}=\frac{kT_0}{e}\,
\frac{\arctan(1/z)}{\arctan(1/z)-z/(1+z^2)} .
\end{equation}
For $z\ll1$, $\arctan(1/z)\simeq\pi/2-z$, and the ratio is $(kT_0/e)(1+2z/\pi)$ to first order. Equation (\ref{corrected}) agrees: with $N_c=0$ and $n_\infty=N_t\pi z/2$ it has $\delta=-2z/\pi$.

At $E_F=0$, $z=1$ and
\begin{equation}
\frac{D}{\mu}=\frac{kT_0}{e}\,\frac{\pi/4}{\pi/4-1/2}
=2.752\,\frac{kT_0}{e}.
\end{equation}
The tail is then filled to the fraction $\pi/4$. For $z\gg1$, with $w=1/z$, the numerator is close to $w$ and the denominator to $(w-w^3/3)-(w-w^3)=2w^3/3$. The ratio grows as $(3/2)e^{E_F/kT}\,kT_0/e$, because a nearly full set of states accepts few further electrons. At this ratio of $T_0$ to $T$, high filling thus destroys the result for the cut tail alone. Band electrons can reduce the deviation: for a parabolic band with $N_c=N_t/2$, the ratio at $E_F=0$ is $1.31\,kT_0/e$ instead of $2.752\,kT_0/e$.

\section*{Part (f): a thin-film transistor channel}

\textbf{Question.} A trap-limited amorphous-oxide channel has the rough parameters $T=300$~K, $T_0=600$~K, $N_t=10^{19}$~cm$^{-3}$, $N_c=5\times10^{18}$~cm$^{-3}$, $n=2\times10^{17}$~cm$^{-3}$ and $\mu_0=10$~cm$^2$/Vs. Find $\mu$ and $D$, and judge the approximations.

\textbf{Answer.} Here $kT=0.02585$~eV, $kT_0=0.0517$~eV and $\pi s/\sin\pi s=1.571$. Equations (\ref{density}) and (\ref{effective}) give
\begin{align}
E_F&=0.0517\,\ln\frac{2\times10^{17}}{1.571\times10^{19}}~\text{eV}
=-0.2256~\text{eV},\\
n_f&=5\times10^{18}\,e^{-0.2256/0.02585}~\text{cm}^{-3}
=8.1\times10^{14}~\text{cm}^{-3},\\
\mu&=10\times\frac{8.1\times10^{14}}{2\times10^{17}}~\text{cm}^2/\text{Vs}
=0.041~\text{cm}^2/\text{Vs},\\
D&=\mu\frac{kT_0}{e}=2.1\times10^{-3}~\text{cm}^2/\text{s}.
\end{align}
Using $kT/e$ with the same $\mu$ would give $1.0\times10^{-3}$~cm$^2$/s, half as much.

\textit{Edge and band.} The Fermi level lies more than four times $kTT_0/(T_0-T)=0.052$~eV below the edge. Cutting the tail raises $D/\mu$ from 0.0517 to 0.0521~V. Including the band brings it to 0.0519~V, since the two terms in equation (\ref{delta}) have opposite signs. At the same $n$ and $T_0$, with $N_c\propto T^{3/2}$, the ratio is 0.0518~V at 250~K and 0.0530~V at 400~K. Band degeneracy changes $n_f$ by about $6\times10^{-5}$ of its value.

\textit{Trapping dynamics.} The picture of part (c) can be tested without assuming a shared Fermi level for the ripple. Divide the tail into 400 energy cells reaching $16kT_0$ below the edge, with $N_i$ states and $n_i$ electrons in cell $i$, and let
\begin{equation}
\frac{dn_i}{dt}=c\left[n_f(N_i-n_i)-N_ce^{E_i/kT}n_i\right].
\end{equation}
These equations were linearized together with free-electron drift and diffusion for a ripple of wavenumber $q$, with $D_0q^2$ and $q\mu_0F$ both equal to $10^{-6}cN_c$. The slowest mode gave $D/\mu=0.0519$~V, a ripple speed of $2.01\,\mu F$ and $D/\mu_r=0.02585$~V, as part (c) predicts up to the edge correction. As in part (c), $F$ was held fixed, so this tests the coefficients $D$ and $\mu_r$, not the motion of a ripple in a real film. There the ripple's own charge dominates: with relative permittivity 10 the dielectric relaxation rate $e\mu_0n_f/\varepsilon$ is $1.5\times10^{9}$~s$^{-1}$, against $Dq^2\approx8\times10^{3}$~s$^{-1}$ here if $cN_c=10^{12}$~s$^{-1}$ is assumed. For long ripples screened by a gate, the charge adds a term $ent/C$ to $D/\mu$, with $t$ the film thickness and $C$ the gate capacitance per area; for an assumed 20~nm film on 100~nm of SiO$_2$ this is about 1.9~V.

\textit{Equilibration.} At fixed $n_f$, the occupation of cell $i$ relaxes at the rate $c(n_f+N_ce^{E_i/kT})$. This is never slower than $cn_f$, the release rate at $E_F$. For an assumed attempt frequency $cN_c=10^{12}$~s$^{-1}$ the corresponding time is $6\times10^{-9}$~s. The transit time over 10~$\mu$m at 1~V is $2.5\times10^{-5}$~s, so local equilibrium is reasonable for steady transport along the channel. Both times were taken at uniform $n$, whereas 1~V can deplete such a channel towards the drain. Their ratio, $2.5\times10^{-4}$ here, varies as $1/n$ and would be about 0.025 at one hundredth of this density. Local equilibrium cannot be assumed for changes faster than the release time.

\textit{Field and tunnelling.} The field of 0.001~MV/cm supplies 0.1~meV over an assumed localization radius of 1~nm, far less than $kT$. This comparison is meant for tail states that are neutral when empty. If they were charged when empty, the field would lower the barrier for release by about 8~meV, or $0.3kT$ (the Poole--Frenkel effect), and $\mu$ could depend noticeably on the field. This is an upper value for an unscreened centre: the top of the barrier lies about 38~nm from the trap, beyond the mean electron spacing of 17~nm, so screening would reduce it. Two spin states share a site, but counting every tail state as a separate site errs on the side of more hopping. The mean site spacing is then 4.6~nm and the tunnelling factor is $9\times10^{-5}$, close to the thermal release factor $e^{E_F/kT}=1.6\times10^{-4}$. The two factors are not rival rates, however. A hop from $E_F$ to the plentiful sites near the edge needs the activation factor $e^{E_F/kT}$ as well as the tunnelling factor, and the product is only about $1.5\times10^{-8}$. This is an order of magnitude and not a bound, since hops along a percolating path are shorter than the mean spacing (about 4.0~nm, with a tunnelling factor of $3\times10^{-4}$). Even so, direct hopping is expected to be a small addition at this radius. The estimate is sensitive to the radius: at 3~nm the tunnelling factor would be 0.05, and hopping could matter. That radius is already about 0.65 of the mean site spacing, so the picture of well-separated localized sites would itself be uncertain. If hopping between localized states does contribute, it changes $\mu$ and $D$, but by part (a) not their ratio at given $n(E_F)$.

\textit{Interactions.} For relative permittivity 10 and the mean electron spacing of 17~nm, the Coulomb energy is 8.4~meV. A chemical-potential term of this size varying as $n^{1/3}$ shifts $n\,dE_F/dn$ by one third of it, and $D/\mu$ by about 3~mV, or 5\%. This is an order of magnitude; neither sign nor prefactor is determined. The screening length $[\varepsilon D/(\mu en)]^{1/2}$, with $\varepsilon$ the permittivity, is also shorter than the mean electron spacing. The mean-potential description is therefore doubtful across a thin accumulation layer at the gate, and the estimate is meant for slow variations along the channel.

\textit{Comparison with real films.} Tail energies of some tens of meV and band mobilities near 10~cm$^2$/Vs are in the range associated with amorphous-oxide transistors. The value $T_0=600$~K describes a rather broad tail, and $\mu=0.04$~cm$^2$/Vs is far below the mobility of a good device that is fully switched on; the example describes a weakly filled channel. Real films also depart from a single exponential. Suppose that a constant density of deep states reaches 0.6~eV below the edge and is counted in the same fixed $n$. At $10^{16}$~cm$^{-3}$eV$^{-1}$ it raises $D/\mu$ to 0.053~V, and at $10^{17}$~cm$^{-3}$eV$^{-1}$ to 0.061~V, which is 18\% above the value with edge and band. Such states, filled up to $E_F$, have $n/(dn/dE_F)\simeq E_F+0.6~\text{eV}$, that is 0.37 and 0.36~eV in the two cases, well above $kT_0$, and so pull the ratio up. If they do not exchange electrons during the measurement, they act as fixed charge, and they drop out of the ratio provided that their electrons are also left out of $n$. In a film whose tail is steep enough that $T_0<T$, the ratio instead tends to $kT/e$ at low density, here 0.026~V. With the present $n$, $N_t$ and $N_c$ and no deep states, it is 0.027~V for $T_0=200$~K and 0.030~V for $T_0=290$~K. The value $kT_0/e$ is therefore suitable for modelling a channel when one exponential with $T_0>T$ holds nearly all of the electrons counted in $n$ and $E_F$ lies below the edge by the distance required in part (d).

\section*{Computed values}
\begin{verbatim}
Largest relative error of D/mu, infinite tail: 1.1e-07
Cut tail, T = 1.5 T0, low density: D/mu = 1.0000 kT/e
Cut tail, T0 = 2T, EF at edge: D/mu = 2.752 kT0/e
Temperature T: 300 K
Tail temperature T0: 600 K
Tail states Nt: 1.0e+19 cm^-3
Tail density of states at edge: 1.93e+20 cm^-3 eV^-1
Effective band density Nc at 300 K: 5.0e+18 cm^-3
Total electron density n: 2.0e+17 cm^-3
Band mobility mu0: 10.0 cm^2/Vs
kT: 0.02585 eV
kT0: 0.05170 eV
Thermal factor (pi T/T0)/sin(pi T/T0): 1.5708
Fermi level EF: -0.2256 eV
Edge-distance scale kT T0/(T0-T): 0.0517 eV
Free density nf: 8.106e+14 cm^-3
Free fraction nf/n: 4.053e-03
Mobility mu: 0.0405 cm^2/Vs
Diffusion coefficient D = mu kT0/e: 2.095e-03 cm^2/s
Value from mu kT/e: 1.048e-03 cm^2/s
D/mu, ideal tail: 0.05170 V
D/mu from ripple dynamics: 0.05191 V
Ripple speed over mu F: 2.0081
D over ripple mobility: 0.02585 V
D/mu, tail cut at edge, no band: 0.05213 V
D/mu, cut tail and band: 0.05192 V
D/mu, cut tail and band, 250 K: 0.05175 V
D/mu, cut tail and band, 400 K: 0.05302 V
Deep states reach below edge: 0.6 eV
D/mu with deep states 1e16 cm^-3 eV^-1: 0.05276 V
D/mu with deep states 1e17 cm^-3 eV^-1: 0.06148 V
Relative band degeneracy correction to nf: 5.7e-05
Relative permittivity: 10
Mean electron spacing: 17.1 nm
Coulomb energy at that spacing: 8.4 meV
Order of Coulomb shift of D/mu (one third): 2.8 mV
Localization radius: 1.0 nm
Mean tail-site spacing: 4.64 nm
Tunnelling factor between tail sites: 9.3e-05
Thermal release factor from EF: 1.6e-04
Channel length: 10 um
Drain voltage: 1 V
Lateral field: 0.0010 MV/cm
Field energy over localization radius: 0.10 meV
Attempt frequency: 1e+12 s^-1
Release time from EF: 6.2e-09 s
Transit time: 2.5e-05 s
\end{verbatim}
